# Factorising an atomic shell: spin spaces, quasiparticles and quarks

## 1. Premises

A shell consists of the $2(2l+1)$ spin-orbitals that share one radial function and one integer orbital angular momentum $l\ge1$. We take all its configurations $l^N$, $N=0,\dots,4l+2$, together as one space $\mathcal F$. The operator $a^\dagger_{m\sigma}$ creates an electron with projection $m=-l,\dots,l$ and spin $\sigma=\uparrow,\downarrow$, and

$$\{a_{m\sigma},a^\dagger_{k\tau}\}=\delta_{mk}\delta_{\sigma\tau},\qquad \{a_{m\sigma},a_{k\tau}\}=0.\tag{1}$$

Angular momenta are in units of $\hbar$. With Condon–Shortley phases, the one-electron matrices $l_z$ and $l_+$ have the elements

$$(l_z)_{mm}=m,\qquad (l_+)_{m+1,m}=\sqrt{l(l+1)-m(m+1)}.\tag{2}$$

Groups are named by their Lie algebras, so SO(n) includes its double cover. The algebra generated by some operators is the complex span of those operators, their adjoints and all repeated commutators.

We use three standard facts.

- **Fermion modes.** A set of $r$ modes obeying relations like (1) has one irreducible representation, of dimension $2^r$. Products of the mode operators span all matrices on it.
- **Commuting algebras.** A finite-dimensional space that carries mutually commuting full matrix algebras, each containing the identity, is the tensor product of their irreducible spaces and a multiplicity space.
- **Counting rule.** If a rotationally invariant space has $w(M)$ states with $L_z=M$, it contains $w(L)-w(L+1)$ multiplets of angular momentum $L$.

## 2. Separate the two spin directions

> **Predict.** How many states do the spin-up electrons have, counting every electron number? Can spin-down operators act on a separate factor, although they anticommute with spin-up operators?

Each of the $2l+1$ spin-up orbitals is empty or filled, which gives $2^{2l+1}$ states. The same holds for spin down. If all spin-up creation operators are written to the left, a determinant is specified by one state of each kind:

$$\mathcal F=\mathcal F_\uparrow\otimes\mathcal F_\downarrow,\qquad \dim\mathcal F_\uparrow=\dim\mathcal F_\downarrow=2^{2l+1}.\tag{3}$$

Let $N_\sigma$ count the electrons of spin $\sigma$, and define the number parities $P_\sigma=(-1)^{N_\sigma}$. A spin-down operator must pass all spin-up creation operators to reach its own factor, so it picks up the sign $P_\uparrow$. In a product of two spin-down operators this sign occurs twice and cancels. Such products therefore act within $\mathcal F_\downarrow$. In particular, the orbital angular momentum is a sum $\mathbf L=\mathbf L_\uparrow+\mathbf L_\downarrow$ of commuting parts, one on each factor.

## 3. Form four kinds of quasiparticle

> **Predict.** Creating an electron in orbital $m$ raises $M$ by $m$. Which other elementary operation does the same?

Removing an electron from orbital $-m$ does. We can therefore mix the two operations and keep a definite change of $M$. Write $u_m=a^\dagger_{m\uparrow}$ and $v_m=(-1)^m a_{-m\uparrow}$, and define the quasiparticle operators

$$\lambda_m=\frac{u_m+v_m}{\sqrt2},\qquad \mu_m=\frac{i(u_m-v_m)}{\sqrt2}.\tag{4}$$

Define $\nu_m$ and $\xi_m$ in the same way for spin down. The transformation is invertible, since $a^\dagger_{m\uparrow}=(\lambda_m-i\mu_m)/\sqrt2$.

Introduce the symmetric matrix $g_{mk}=(-1)^m\delta_{m,-k}$, whose square is the identity. By (1), $\{u_m,v_k\}=g_{mk}$, while the $u$'s anticommute among themselves and so do the $v$'s. Hence

$$\{\lambda_m,\lambda_k\}=\tfrac12(g_{mk}+g_{mk}),\qquad \{\mu_m,\mu_k\}=-\tfrac12(-g_{mk}-g_{mk}),$$

$$\{\lambda_m,\mu_k\}=\tfrac i2(-g_{mk}+g_{mk})=0.$$

Operators of opposite spin anticommute by (1). The adjoints follow from $u_m^\dagger=(-1)^mv_{-m}$ and $v_m^\dagger=(-1)^mu_{-m}$. If $\theta$ and $\theta'$ each stand for one of the four species $\lambda,\mu,\nu,\xi$, these results read

$$\{\theta_m,\theta'_k\}=\delta_{\theta\theta'}\,g_{mk},\qquad \theta_m^\dagger=(-1)^m\theta_{-m}.\tag{5}$$

All four species obey the same algebra. For $m>0$, $\theta_m$ is an ordinary fermion creation operator, and $\theta_{-m}$ is its annihilator up to a sign. The remaining component $\theta_0$ is Hermitian, with $\theta_0^2=\tfrac12$.

## 4. Split the orbital operators

A spin-independent one-electron operator with matrix $t$ is

$$T(t)=\sum_{\sigma}\sum_{m,k}t_{mk}\,a^\dagger_{m\sigma}a_{k\sigma}.$$

> **Predict.** Substituting (4) can produce terms that mix $\lambda$ with $\mu$. What property of $t$ would leave a sum of four one-species operators?

Add the two one-species products for spin up. The cross terms between $u$ and $v$ cancel, leaving $u_mu_k^\dagger+v_mv_k^\dagger$. Reordering the second product with (1) gives, with the spin index suppressed,

$$\lambda_m\lambda_k^\dagger+\mu_m\mu_k^\dagger=a_m^\dagger a_k+\delta_{mk}-(-1)^{m+k}a^\dagger_{-k}a_{-m}.$$

Multiply by $t_{mk}$, sum, and rename $(m,k)\to(-k,-m)$ in the last term. That term then duplicates the first if

$$t_{mk}=-(-1)^{m+k}\,t_{-k,-m}.\tag{6}$$

Condition (6) also makes the trace of $t$ vanish, which removes the $\delta_{mk}$ term. Spin down works in the same way, so

$$T(t)=T_\lambda+T_\mu+T_\nu+T_\xi,\qquad T_\theta=\tfrac12\sum_{m,k}t_{mk}\,\theta_m\theta_k^\dagger.\tag{7}$$

In matrix form (6) is $t^{\mathsf T}g+gt=0$. These matrices preserve the symmetric form $g$, so they make up the Lie algebra of SO(2l+1). Equivalently, $tg$ is antisymmetric, and the algebra has dimension $l(2l+1)$. Using (5) we can write $T_\theta=\tfrac12\sum(tg)_{mk}\theta_m\theta_k$, so the $T_\theta$ span the commutators $[\theta_m,\theta_k]$.

> **Predict.** Does each species carry a copy of this algebra? Do the copies commute or anticommute?

Apply the identity $[UV,W]=U\{V,W\}-\{U,W\}V$. By the antisymmetry of $tg$ its two terms contribute equally:

$$[T_\theta(t),\theta'_j]=\delta_{\theta\theta'}\sum_m t_{mj}\,\theta_m.$$

Now let $T_\theta(t)$ act on both factors in $T_\theta(t')$. The coefficient matrix $t'g$ becomes $tt'g+t'gt^{\mathsf T}$, which equals $[t,t']g$ because $gt^{\mathsf T}=-tg$. Therefore

$$[T_\theta(t),T_{\theta'}(t')]=\delta_{\theta\theta'}\,T_\theta([t,t']).\tag{8}$$

The shell carries four commuting copies of SO(2l+1).

The matrix $l_z$ satisfies (6) because it is odd in $m$. The matrix $l_+$ satisfies it because the root in (2) is unchanged by $m\to-m-1$, and $l_-$ follows by transposition. Thus

$$\mathbf L=\mathbf L_\lambda+\mathbf L_\mu+\mathbf L_\nu+\mathbf L_\xi\tag{9}$$

is a sum of four commuting angular momenta.

## 5. Find the space of one species

> **Predict.** Each species has $l$ ordinary modes and one leftover operator $\theta_0$. How can $\theta_0$ be used to make the modes of different species commute?

Multiply each mode by it. For $m=1,\dots,l$ define, separately for each species,

$$b_m^\dagger=\sqrt2\,\theta_m\theta_0,\qquad b_m=\sqrt2\,\theta_0\theta_m^\dagger.$$

The operator $\theta_0$ anticommutes with the other components and $2\theta_0^2=1$, so for $m,k>0$

$$b_m^\dagger b_k=\theta_m\theta_k^\dagger,\qquad b_kb_m^\dagger=\theta_k^\dagger\theta_m,\qquad b_m^\dagger b_k^\dagger=-\theta_m\theta_k.$$

By (5), the $b$'s of one species are $l$ fermion modes. Their irreducible space $\mathcal Q_\theta$ has dimension $2^l$, with basis states labelled by the occupations $n_m=b_m^\dagger b_m=0,1$. Each $b$ is a product of two quasiparticle operators, so it commutes with the $b$'s of other species and with both parities.

Every generator $T_\theta$ is at most quadratic in the $b$'s, so it acts within $\mathcal Q_\theta$. Conversely, every $b$ is itself a generator. Since products of the $b$'s span all matrices, $\mathcal Q_\theta$ is irreducible under SO(2l+1).

To identify the representation, take the diagonal $t$ with $t_{mm}=1$, $t_{-m,-m}=-1$ and all other entries zero. Then

$$T_\theta=\tfrac12(\theta_m\theta_m^\dagger-\theta_m^\dagger\theta_m)=n_m-\tfrac12.$$

The weights are $(\pm\tfrac12,\dots,\pm\tfrac12)$, each occurring once. This is the spinor representation. We call one such spinor a **quark** of the shell.

> **Predict.** Two quarks supply $2^{2l}$ states, whereas $\mathcal F_\uparrow$ has $2^{2l+1}$. What is the missing two-valued label?

It is the parity $P_\uparrow$. The unitary operator $a_{0\uparrow}+a^\dagger_{0\uparrow}$ reverses this parity, so the even and odd halves of $\mathcal F_\uparrow$ both have dimension $2^{2l}$. Each half carries the two commuting matrix algebras of $\lambda$ and $\mu$. It is therefore $\mathcal Q_\lambda\otimes\mathcal Q_\mu$ times a multiplicity space, and comparing dimensions gives multiplicity one. With the same argument for spin down,

$$\mathcal F\cong(\mathbb C^2\otimes\mathcal Q_\lambda\otimes\mathcal Q_\mu)\otimes(\mathbb C^2\otimes\mathcal Q_\nu\otimes\mathcal Q_\xi),\qquad 2^{4l+2}=4\,(2^l)^4.\tag{10}$$

The two factors $\mathbb C^2$ record $P_\uparrow$ and $P_\downarrow$. Each of the four parity sectors contains one quark of each species, and all their product states occur. Since $(-1)^N=P_\uparrow P_\downarrow$, two sectors make up the configurations with even $N$ and two make up those with odd $N$.

No Hamiltonian was used. Equation (10) is a statement about the states of any shell that satisfies the premises of Section 1.

## 6. Find the angular momentum of a quark

> **Predict.** What is the largest $M$ of one quark? Must it be an integer?

Insert (2) into (7). In $L_{\theta+}$ the terms with indices $(m+1,m)$ and $(-m,-m-1)$ are equal, which cancels the factor $\tfrac12$. With $\theta_1\theta_0=b_1^\dagger/\sqrt2$ we obtain

$$L_{\theta z}=\sum_{m=1}^l m\,(n_m-\tfrac12),$$

$$L_{\theta+}=\sqrt{\frac{l(l+1)}2}\;b_1^\dagger+\sum_{m=1}^{l-1}\sqrt{l(l+1)-m(m+1)}\;b_{m+1}^\dagger b_m.\tag{11}$$

The largest $M$ occurs once, when every $n_m=1$. By the counting rule the top angular momentum is

$$L_{\max}=\frac12\sum_{m=1}^l m=\frac{l(l+1)}4.\tag{12}$$

Listing all sign choices and applying the same rule gives the full content.

| Shell | Values of $M$ | Dimension | Quark $L$ |
|---|---|---|---|
| p | $\pm\frac12$ | 2 | $\frac12$ |
| d | $\pm1\pm\frac12$ | 4 | $\frac32$ |
| f | $\pm\frac32\pm1\pm\frac12$ | 8 | $0$ and $3$ |

For the f shell, the values from $-3$ to $3$ each occur once, except that zero occurs twice. The second zero supplies $L=0$, so this quark is an s+f octet. Half-integer quark angular momenta are consistent with integer electron angular momenta because each spin space contains two quarks.

> **Predict.** Which $L$ values should an even number of spin-up d electrons have?

Two quarks with $L=\tfrac32$ couple to $L=0,1,2,3$. In electron terms, the empty space gives $0$, the antisymmetric coupling of two electrons gives $1$ and $3$, and four electrons leave one hole with $L=2$. The two lists agree.

## 7. Embed the f quark in SO(8)

Set $l=3$, consider one species, and write

$$\lvert n_3n_2n_1\rangle=(b_3^\dagger)^{n_3}(b_2^\dagger)^{n_2}(b_1^\dagger)^{n_1}\lvert000\rangle.$$

Name the eight states as follows, where a minus sign is a chosen phase.

| Name | $1$ | $2$ | $3$ | $4$ | $\bar4$ | $\bar3$ | $\bar2$ | $\bar1$ |
|---|---|---|---|---|---|---|---|---|
| State | $111$ | $110$ | $101$ | $011$ | $-100$ | $010$ | $-001$ | $000$ |
| $M$ | $3$ | $2$ | $1$ | $0$ | $0$ | $-1$ | $-2$ | $-3$ |

The operators $b_1^\dagger$, $b_2^\dagger b_1$ and $b_3^\dagger b_2$ generate the quasiparticle SO(7). Indeed $[b_2^\dagger b_1,b_1^\dagger]=b_2^\dagger$ and $[b_3^\dagger b_2,b_2^\dagger]=b_3^\dagger$, and commutators of the $b$'s and their adjoints supply the quadratic generators.

> **Predict.** On how many of the eight states does each of these three operators give a nonzero result?

The operator $b_1^\dagger$ acts on four states, and the other two act on two each. Put $e_{ij}=\lvert i\rangle\langle j\rvert$ and keep track of the signs from reordering. For example, $b_1^\dagger\lvert100\rangle=-\lvert101\rangle$ gives the entry $+e_{3\bar4}$. The result is

$$b_1^\dagger=A+C,\qquad b_3^\dagger b_2=B,\qquad b_2^\dagger b_1=Z,$$

$$A=e_{12}-e_{\bar2\bar1},\quad Z=e_{23}-e_{\bar3\bar2},\quad B=e_{34}-e_{\bar4\bar3},\quad C=e_{3\bar4}-e_{4\bar3}.\tag{13}$$

All four have the form $e_{ij}-e_{\bar j\bar i}$, with the convention that two bars cancel. Matrices of this form preserve the symmetric bilinear form that pairs each $i$ with $\bar i$. They span its Lie algebra, SO(8), of dimension $8\cdot7/2=28$. The quark is thus the vector representation of an SO(8) that contains the quasiparticle SO(7).

The diagonal elements of SO(8) are $h=\sum_{i=1}^4x_i(e_{ii}-e_{\bar i\bar i})$. With $x_{\bar i}=-x_i$, commuting $h$ with $e_{ij}-e_{\bar j\bar i}$ multiplies the latter by $x_i-x_j$. The 24 roots are therefore $\pm x_i\pm x_j$ with $i<j$. The operators (13) belong to the simple roots

$$\alpha_A=x_1-x_2,\quad \alpha_Z=x_2-x_3,\quad \alpha_B=x_3-x_4,\quad \alpha_C=x_3+x_4.$$

## 8. Use triality to reach G₂

> **Predict.** Treat these roots as Euclidean four-vectors and take their scalar products. Which permutations leave the products unchanged?

Each root has squared length 2. The roots $\alpha_A,\alpha_B,\alpha_C$ are mutually orthogonal, and each has product $-1$ with $\alpha_Z$. All six permutations of $A,B,C$ therefore preserve the Cartan matrix. By the isomorphism theorem for semisimple Lie algebras, each extends to an automorphism of SO(8) that permutes the adjoints likewise and fixes $Z$ and $Z^\dagger$. This symmetry is **triality**.

Applied to the quasiparticle SO(7), called $K_B$ below, it gives three SO(7) subalgebras. With angle brackets meaning "generated by", they are

$$K_A=\langle B+C,A,Z\rangle,\quad K_B=\langle A+C,B,Z\rangle,\quad K_C=\langle A+B,C,Z\rangle.$$

For $l=3$, equation (11) becomes

$$L_{\theta+}=\sqrt6\,X+\sqrt{10}\,Z,\qquad X=A+B+C.\tag{14}$$

The $M=0$ state annihilated by (14) is the s state, $\lvert s\rangle=(\lvert4\rangle-\lvert\bar4\rangle)/\sqrt2$. The generators of $K_A$ and their adjoints annihilate it too, so $K_A$ rotates the seven f states and leaves s fixed.

Reversing the sign of $\lvert s\rangle$ while keeping the f states exchanges $\lvert4\rangle$ with $\lvert\bar4\rangle$, and hence $B$ with $C$. Thus $K_C$ is $K_B$ with the relative phase of s and f reversed. The octet is an irreducible spinor under both.

> **Predict.** Both $X$ and $Z$ lie in all three subalgebras. Which algebra do they generate?

For $E,E'$ among the four operators (13), $[E,E'^\dagger]$ vanishes unless $E=E'$. The diagonal operators $H_E=[E,E^\dagger]$ obey $[H_E,E']=(\alpha_E\cdot\alpha_{E'})E'$. Consequently $[X,Z^\dagger]=0$ and $H_X=[X,X^\dagger]=H_A+H_B+H_C$, and

$$[H_X,X]=2X,\quad [H_X,Z]=-3Z,\quad [H_Z,X]=-X,\quad [H_Z,Z]=2Z.$$

These are the Chevalley relations for the Cartan matrix of $G_2$. Our algebra is finite-dimensional, so it is $G_2$, of dimension 14. By (14) it contains the angular momentum of the quark. For each of the three choices of SO(7) we have the chain

$$\mathrm{SO}(8)\supset\mathrm{SO}(7)\supset G_2\supset\mathrm{SO}(3).$$

We label the $G_2$ representations of dimensions 1, 7 and 14 by $(00)$, $(10)$ and $(11)$. The last is the adjoint representation, and the weights of $(10)$ are zero and the six short roots.

> **Predict.** How do the 14 generators of SO(8) outside $G_2$ transform?

On the span of $H_X$ and $H_Z$, the three outer roots take a common value $\alpha$. Write $\beta$ for $\alpha_Z$ there. Solving for the coordinates gives

$$x_4=0,\qquad x_3=\alpha,\qquad x_2=\alpha+\beta,\qquad x_1=2\alpha+\beta.$$

The last three are the short positive roots of $G_2$, so the octet is $(00)+(10)$. The twelve positive roots of SO(8) reduce as follows:

- The six roots $x_i\pm x_4$ give each short root twice.
- The roots $x_1-x_2$, $x_1-x_3$ and $x_2+x_3$ give each short root once more.
- The roots $x_2-x_3$, $x_1+x_3$ and $x_1+x_2$ give the long roots $\beta$, $3\alpha+\beta$ and $3\alpha+2\beta$.

The negative roots follow by a change of sign, and the diagonal generators add four zero weights. The adjoint of $G_2$ takes every long root, one set of short roots and two zeros. Two sets of short roots and two zeros remain, so

$$28=(11)+2\,(10).\tag{15}$$

The operator $L_{\theta z}$ has $(x_1,x_2,x_3,x_4)=(3,2,1,0)$, that is, $\alpha=\beta=1$. The counting rule then gives $L=3$ for $(10)$, and $L=1,5$ for $(11)$.

Each SO(7) has dimension 21 and contains $G_2$, so it consists of $(11)$ and one $(10)$. The algebras $K_A$ and $K_B$ differ because $B$ does not annihilate $\lvert s\rangle$, and by triality every pair differs. The intersection of a pair is invariant under $G_2$, contains $(11)$, and has dimension below 21. Since $(10)$ is irreducible, any two of the three SO(7) subalgebras intersect in $G_2$.

## 9. Numerical illustration: the 3d shell from Sc²⁺ to Zn²⁺

Model each ion by closed subshells from 1s to 3p, with its remaining $N$ electrons in 3d. Then $N$ runs from 1 for Sc²⁺ to 10 for Zn²⁺. These configurations hold $\sum_{N=1}^{10}\binom{10}{N}$ = 1023 states. The empty shell, Sc³⁺, completes the space to 1024 states. By (10) they form four sectors of 256 states, each a product of four quarks with $L=\tfrac32$.

> **Predict.** What is the largest $L$ in the whole shell, and how many orbital multiplets have it? How are the multiplets shared between even and odd $N$?

Within one sector, $w(M)$ is the coefficient of $z^M$ in

$$\chi(z)^4,\qquad \chi(z)=z^{3/2}+z^{1/2}+z^{-1/2}+z^{-3/2}.$$

The counting rule gives the number of multiplets.

| $L$ | 0 | 1 | 2 | 3 | 4 | 5 | 6 |
|---|---|---|---|---|---|---|---|
| $w(L)$ | 44 | 40 | 31 | 20 | 10 | 4 | 1 |
| Multiplets per sector | 4 | 9 | 11 | 10 | 6 | 3 | 1 |

Even $N$ and odd $N$ each comprise two sectors, so each must contain twice the last row.

Now count with electrons. Each spin-orbital is empty or filled, so the number of states with given $N$ and $M$ is the coefficient of $y^Nz^M$ in

$$W(y,z)=\prod_{m=-2}^{2}(1+yz^m)^2.$$

Apply the counting rule at each $N$. A term of spin $S$ contributes $2S+1$ orbital multiplets. Exchanging filled and empty orbitals sends $N$ to $10-N$ and $M$ to $-M$, so these two configurations have the same counts. The entries below are per ion, and the totals include both ions of a row.

| Ions ($N$) | $L=0$ | 1 | 2 | 3 | 4 | 5 | 6 |
|---|---|---|---|---|---|---|---|
| Sc³⁺ (0), Zn²⁺ (10) | 1 | 0 | 0 | 0 | 0 | 0 | 0 |
| Sc²⁺ (1), Cu²⁺ (9) | 0 | 0 | 2 | 0 | 0 | 0 | 0 |
| Ti²⁺ (2), Ni²⁺ (8) | 1 | 3 | 1 | 3 | 1 | 0 | 0 |
| V²⁺ (3), Co²⁺ (7) | 0 | 6 | 4 | 6 | 2 | 2 | 0 |
| Cr²⁺ (4), Fe²⁺ (6) | 2 | 6 | 10 | 7 | 5 | 3 | 1 |
| Mn²⁺ (5) | 8 | 6 | 10 | 8 | 8 | 2 | 2 |
| Total, even $N$ | 8 | 18 | 22 | 20 | 12 | 6 | 2 |
| Total, odd $N$ | 8 | 18 | 22 | 20 | 12 | 6 | 2 |

Both totals are twice the four-quark row. The largest value, $L=6$, comes from aligning all four quarks and occurs once in each parity sector. In the electron count these four multiplets are a spin singlet of Cr²⁺, a spin singlet of Fe²⁺ and the two components of a spin doublet of Mn²⁺. Weighting the four-quark row by $2L+1$ and multiplying by the four parity sectors returns all 1024 states.